# Camel's-back density of states and effective density in 6H-SiC: a numerical check

```python
"""Camel's-back conduction band of 6H-SiC: density of states and Nc(T).

Result under test, in atomic units, energy E from the band minimum:
  E(k) = kx^2/(2 m1) + ky^2/(2 m2) + barrier*(1 - kz^2/k0^2)^2
  D(E) = 3 m k0/pi^2 * [sqrt(1+s) - sqrt(1-s)]   for E < barrier
  D(E) = 3 m k0/pi^2 * sqrt(1+s)                 for E > barrier
  Nc   = 3 m kT k0/(2 pi^2) * J(b)
  J(b) = (pi/2) exp(-b/2) [I_{-1/4}(b/2) + I_{1/4}(b/2)]
with m = sqrt(m1 m2), s = sqrt(E/barrier), b = barrier/kT, three M points,
spin factor two, kz along M-L measured from M, minima at kz = +-k0.
Nc is the effective density referred to the band minimum.
The parameters are rough round values in the regime of 6H-SiC.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ive, gamma, expit

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10      # angstrom
KB_EV = const.k / const.e                                      # eV/K
KB = KB_EV / HARTREE                                           # hartree/K
TO_CM3 = 1e24 / BOHR**3                                        # bohr^-3 to cm^-3

c_axis = 15.1            # angstrom
m1, m2 = 0.75, 0.25      # in-plane masses, free-electron masses
barrier_ev = 0.005
fraction = 0.45          # position of the minimum on M-L
barrier = barrier_ev / HARTREE
k_L = np.pi / (c_axis / BOHR)
k0 = fraction * k_L
m_plane = np.sqrt(m1 * m2)
m3 = k0**2 / (8 * barrier)


def camel(kz, height=barrier):
    return height * (1 - (kz / k0)**2)**2


def dos(E):
    s = np.sqrt(E / barrier)
    inner = np.sqrt(1 - s) if s < 1 else 0.0
    return 3 * m_plane * k0 / np.pi**2 * (np.sqrt(1 + s) - inner)


def J(b):
    return np.pi / 2 * (ive(-0.25, b / 2) + ive(0.25, b / 2))


def nc(T, height=barrier):
    return 3 * m_plane * KB * T * k0 / (2 * np.pi**2) * J(height / (KB * T))


def nc_parabolic(T):
    m_d = (m1 * m2 * m3)**(1 / 3)
    return 12 * (m_d * KB * T / (2 * np.pi))**1.5


def ratio(b):
    return J(b) * np.sqrt(b / np.pi)


def exponent(b):
    z = b / 2
    top = ive(0.75, z) + ive(-0.75, z)
    return 1.25 + z * (1 - top / (ive(0.25, z) + ive(-0.25, z)))


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


# Longitudinal mass from a finite-difference curvature at the minimum
h = 1e-3 * k0
curvature = (camel(k0 + h) - 2 * camel(k0) + camel(k0 - h)) / h**2
assert close(1 / curvature, m3, 1e-4)

# Density of states against counting of states on a 3D k grid (one octant)
e_top = 3 * barrier
n_plane, n_z = 500, 2000
mid = (np.arange(n_plane) + 0.5) / n_plane
kx_top, ky_top = np.sqrt(2 * m1 * e_top), np.sqrt(2 * m2 * e_top)
kx, ky = mid * kx_top, mid * ky_top
plane = np.sort(np.add.outer(kx**2 / (2 * m1), ky**2 / (2 * m2)).ravel())
kz_top = k0 * np.sqrt(1 + np.sqrt(3))
kz = (np.arange(n_z) + 0.5) / n_z * kz_top
cell = kx_top * ky_top * kz_top / (n_plane**2 * n_z)


def counted(E):
    number = np.searchsorted(plane, E - camel(kz)).sum()
    return 6 * 8 * cell * number / (2 * np.pi)**3


count_error = 0.0
for lo, hi in ((0, 0.5), (0.5, 1.0), (1.0, 3.0)):
    by_count = counted(hi * barrier) - (counted(lo * barrier) if lo else 0)
    by_formula = barrier * quad(lambda e: dos(e * barrier), lo, hi)[0]
    count_error = max(count_error, abs(by_count / by_formula - 1))
assert count_error < 3e-3   # finite grid of the count


# Allowed kz length from polynomial roots: formula, cusp and quarter power
def length(e):
    """Length in units of k0 where (1-x^2)^2 < e."""
    r = np.roots([1, 0, -2, 0, 1 - e])
    r = np.sort(r[abs(r.imag) < 1e-6].real)
    if len(r) == 4 and e < 1:
        return r[3] - r[2] + r[1] - r[0]
    return r[-1] - r[0]


for e in (0.01, 0.3, 0.9, 1.5, 20.0):
    assert close(3 * m_plane * k0 * length(e) / (2 * np.pi**2),
                 dos(e * barrier), 1e-8)
d = 1e-4
saddle = length(1.0)
below = (saddle - length(1 - d)) / (saddle - length(1 - d / 4))
above = (length(1 + d) - saddle) / (length(1 + d / 4) - saddle)
assert close(below, 2, 0.01)    # square-root cusp below the saddle
assert close(above, 4, 0.01)    # finite slope above it
power_low = np.log(length(2e-4) / length(1e-4)) / np.log(2)
power_high = np.log(length(2e8) / length(1e8)) / np.log(2)
assert close(power_low, 0.5, 1e-3) and close(power_high, 0.25, 1e-3)


# Nc and its exponent against a 3D Boltzmann sum from the definition
def nc_sum(T):
    kT = KB * T
    x = np.linspace(-8, 8, 41) * np.sqrt(m1 * kT)
    y = np.linspace(-8, 8, 41) * np.sqrt(m2 * kT)
    top = k0 * np.sqrt(1 + np.sqrt(40 * kT / barrier))
    z = np.linspace(-top, top, 401)
    E = (x[:, None, None]**2 / (2 * m1) + y[None, :, None]**2 / (2 * m2)
         + camel(z)[None, None, :])
    dk = (x[1] - x[0]) * (y[1] - y[0]) * (z[1] - z[0])
    return 6 * dk * np.exp(-E / kT).sum() / (2 * np.pi)**3


temperatures = (30, 100, 300, 600)
for T in temperatures:
    kT = KB * T
    assert close(nc_sum(T), nc(T), 1e-7)
    slope = np.log(nc_sum(T * 1.001) / nc_sum(T / 1.001)) / (2 * np.log(1.001))
    assert close(slope, exponent(barrier / kT), 1e-5)
    b = barrier / kT
    part = quad(lambda u: dos(u * kT) * np.exp(-u), 0, b, limit=200)[0]
    part += quad(lambda u: dos(u * kT) * np.exp(-u), b, b + 60, limit=200)[0]
    assert close(part * kT, nc(T), 1e-6)


# Limits from direct averages over the double well
def well_average(b):
    top = np.sqrt(1 + np.sqrt(40 / b))
    x = np.linspace(-top, top, 200001)
    g = (1 - x**2)**2
    w = np.exp(-b * g)
    return w.sum() * (x[1] - x[0]), 1 + b * (g * w).sum() / w.sum()


integral, p_cold = well_average(200.0)
cold_coefficient = 200 * (integral * np.sqrt(200 / np.pi) - 1)
assert close(cold_coefficient, 3 / 16, 0.01)
assert close((p_cold - 1.5) * 200, 3 / 16, 0.03)   # next order in 1/b
hot_coefficient = (1.25 - well_average(1e-6)[1]) / 1e-3
assert close(hot_coefficient, gamma(0.75) / gamma(0.25), 0.01)

# Turning points of the ratio and of the exponent
T_barrier = barrier_ev / KB_EV
b_peak = brentq(lambda b: exponent(b) - 1.5, 0.5, 5)
b_equal = brentq(lambda b: ratio(b) - 1, 0.1, 1)
p_min = minimize_scalar(exponent, bounds=(0.005, 0.5), method="bounded")
p_max = minimize_scalar(lambda b: -exponent(b), bounds=(1.5, 20),
                        method="bounded")
assert ratio(b_peak) > max(ratio(0.9 * b_peak), ratio(1.1 * b_peak))
assert p_min.fun < 1.25 and -p_max.fun > 1.5
assert close(well_average(p_min.x)[1], p_min.fun, 1e-6)
assert close(well_average(p_max.x)[1], -p_max.fun, 1e-6)

# Sizes of neglected effects
grid = np.linspace(-8 * k0, 8 * k0, 160001)
step = grid[1] - grid[0]
inside = abs(grid) <= k_L


def tail_share(T):
    w = np.exp(-camel(grid) / (KB * T))
    return w[~inside].sum() / w.sum()


kT300 = KB * 300
weight = np.exp(-camel(grid) / kT300)
theta0 = np.pi * fraction / 2
theta = np.pi * grid[inside] / (2 * k_L)
cosine = barrier * ((np.cos(theta) - np.cos(theta0))
                    / (1 - np.cos(theta0)))**2
shape_change = np.exp(-cosine / kT300).sum() / weight[inside].sum() - 1
mass_change = 0.10 * (weight * (grid / k_L)**2).sum() / weight.sum()

alpha = 0.3   # 1/eV, in-plane nonparabolicity: E(1+alpha E) = k^2/(2m)
a = alpha * KB_EV * 300
nonpar = quad(lambda u: np.exp(-(np.sqrt(1 + 4 * a * u) - 1) / (2 * a)),
              0, 100)[0]
assert close(nonpar, 1 + 2 * a, 1e-6)

n_test = 1e19   # cm^-3


def fermi_density(eta):
    filled = np.logaddexp(0, eta - camel(grid) / kT300).sum() * step
    return 3 * m_plane * kT300 / (2 * np.pi**2) * filled * TO_CM3


eta_fermi = brentq(lambda eta: fermi_density(eta) - n_test, -10, 10)
eta_boltz = np.log(n_test / (nc(300) * TO_CM3))
b300 = barrier / kT300
occupied = sum(quad(lambda u: dos(u * kT300) * expit(eta_fermi - u),
                    lo, hi, limit=200)[0]
               for lo, hi in ((0, b300), (b300, b300 + 60)))
assert close(occupied * kT300 * TO_CM3, n_test, 1e-5)

print(f"c axis: {c_axis} angstrom; barrier: {barrier_ev} eV")
print(f"in-plane masses: {m1}, {m2} m0; mean {m_plane:.4f} m0")
print(f"M-L length: {k_L / BOHR:.4f} 1/angstrom")
print(f"minimum k0: {k0 / BOHR:.4f} 1/angstrom ({fraction} of M-L)")
print(f"longitudinal mass at minimum: {m3:.3f} m0")
print(f"model energy at L: {camel(k_L) * HARTREE:.4f} eV")
print(f"barrier / kB: {T_barrier:.1f} K")
print(f"largest error of state count: {100 * count_error:.3f} %")
print("density of states:")
for e in (0.1, 0.5, 1.0, 2.0, 10.0):
    value = dos(e * barrier) / HARTREE / BOHR**3
    parab = (3 * m_plane * k0 / np.pi**2 * np.sqrt(e)) / HARTREE / BOHR**3
    print(f" E={e * barrier_ev:.4f} eV: {value:.3e}, parabolic {parab:.3e}"
          " 1/(eV angstrom^3)")
print(f"cusp ratios below, above: {below:.3f}, {above:.3f}")
print(f"DOS powers low, high E: {power_low:.4f}, {power_high:.4f}")
print("T (K), b, Nc (cm^-3), parabolic (cm^-3), ratio R, exponent p:")
for T in temperatures:
    b = barrier / (KB * T)
    print(f" {T}: {b:.4f} {nc(T) * TO_CM3:.3e}"
          f" {nc_parabolic(T) * TO_CM3:.3e}"
          f" {nc(T) / nc_parabolic(T):.4f} {exponent(b):.4f}")
print(f"Nc at 300 K: {nc(300) / BOHR**3:.3e} 1/angstrom^3")
print(f"cold coefficient of kT/barrier: {cold_coefficient:.4f}")
print(f"hot coefficient of sqrt(b): {hot_coefficient:.4f}")
print(f"largest R: {ratio(b_peak):.4f} at {T_barrier / b_peak:.1f} K")
print(f"R = 1 again at {T_barrier / b_equal:.1f} K")
print(f"largest p: {-p_max.fun:.4f} at {T_barrier / p_max.x:.1f} K")
print(f"smallest p: {p_min.fun:.4f} at {T_barrier / p_min.x:.0f} K")
extrapolated = nc(300) * 2**1.5
print(f"T^1.5 from 300 to 600 K: {extrapolated * TO_CM3:.3e} cm^-3,"
      f" error {100 * (extrapolated / nc(600) - 1):+.1f} %")
print("neglected effects on Nc (300 K unless stated):")
print(f" quartic model's tail beyond L: {100 * tail_share(300):.2f} %;"
      f" at 600 K {100 * tail_share(600):.2f} %")
print(f" cosine shape, both cut at L: {100 * shape_change:+.1f} %")
for factor in (0.5, 2.0):
    change = nc(300, factor * barrier) / nc(300) - 1
    print(f" barrier {factor * barrier_ev:.4f} eV, same k0:"
          f" {100 * change:+.1f} %")
print(f" nonparabolicity {alpha} 1/eV: {100 * (nonpar - 1):+.2f} %")
print(f" in-plane mass +10 % at L: {100 * mass_change:+.2f} %")
print(f"Fermi level at {n_test:.0e} cm^-3, 300 K, from minimum:")
print(f" Fermi statistics {eta_fermi * KB_EV * 300:.4f} eV,"
      f" Boltzmann {eta_boltz * KB_EV * 300:.4f} eV")
print("all assertions hold")
```

It prints:

```
c axis: 15.1 angstrom; barrier: 0.005 eV
in-plane masses: 0.75, 0.25 m0; mean 0.4330 m0
M-L length: 0.2081 1/angstrom
minimum k0: 0.0936 1/angstrom (0.45 of M-L)
longitudinal mass at minimum: 1.670 m0
model energy at L: 0.0775 eV
barrier / kB: 58.0 K
largest error of state count: 0.002 %
density of states:
 E=0.0005 eV: 5.181e-04, parabolic 5.114e-04 1/(eV angstrom^3)
 E=0.0025 eV: 1.238e-03, parabolic 1.144e-03 1/(eV angstrom^3)
 E=0.0050 eV: 2.287e-03, parabolic 1.617e-03 1/(eV angstrom^3)
 E=0.0100 eV: 2.513e-03, parabolic 2.287e-03 1/(eV angstrom^3)
 E=0.0500 eV: 3.299e-03, parabolic 5.114e-03 1/(eV angstrom^3)
cusp ratios below, above: 2.003, 4.000
DOS powers low, high E: 0.5000, 0.2500
T (K), b, Nc (cm^-3), parabolic (cm^-3), ratio R, exponent p:
 30: 1.9341 3.003e+18 2.664e+18 1.1274 1.5408
 100: 0.5802 1.680e+19 1.621e+19 1.0364 1.3235
 300: 0.1934 6.749e+19 8.425e+19 0.8011 1.2266
 600: 0.0967 1.568e+20 2.383e+20 0.6581 1.2101
Nc at 300 K: 6.749e-05 1/angstrom^3
cold coefficient of kT/barrier: 0.1885
hot coefficient of sqrt(b): 0.3373
largest R: 1.1331 at 38.1 K
R = 1 again at 120.8 K
largest p: 1.5836 at 17.4 K
smallest p: 1.2083 at 886 K
T^1.5 from 300 to 600 K: 1.909e+20 cm^-3, error +21.7 %
neglected effects on Nc (300 K unless stated):
 quartic model's tail beyond L: 0.38 %; at 600 K 2.63 %
 cosine shape, both cut at L: +4.7 %
 barrier 0.0025 eV, same k0: +16.2 %
 barrier 0.0100 eV, same k0: -15.7 %
 nonparabolicity 0.3 1/eV: +1.55 %
 in-plane mass +10 % at L: +2.27 %
Fermi level at 1e+19 cm^-3, 300 K, from minimum:
 Fermi statistics -0.0477 eV, Boltzmann -0.0494 eV
all assertions hold
```
